# Missing distance shells of donor-acceptor pairs in cubic SiC: a numerical check

```python
"""Donor-acceptor distance shells in zinc-blende SiC.

Result under test, with cubic lattice constant a and shell number m = 1, 2, ...:
  same sublattice:       R^2 = m a^2/2, empty for m = 4^k (16 l + 14),
                         so the first empty shells are m = 14 and m = 30;
  opposite sublattices:  R^2 = (m - 5/8) a^2/2, never empty.
The second claim follows from a positive series for psi(q)^3, where
psi(q) = sum over t >= 0 of q^(t(t+1)/2).
Theta sums: P(w) = sum (-1)^n q^(n^2) w^n, O(w) = P(q w),
T(w) = sum q^(2 n^2) w^n, with n running over all integers.
The luminescence example uses rough typical values for 3C-SiC.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson

# ---------- shells counted directly from atomic positions ----------
M = 1000
cells = 4 * np.arange(-23, 24)          # coordinates in units of a/4
fcc_basis = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]


def squared_distance_counts(offset):
    """Number of sites at each squared distance, in units (a/4)^2."""
    counts = np.zeros(8 * M + 1, dtype=np.int64)
    for basis in fcc_basis:
        x, y, z = [(cells + b + offset) ** 2 for b in basis]
        d2 = (x[:, None, None] + y[None, :, None] + z[None, None, :]).ravel()
        counts += np.bincount(d2[d2 <= 8 * M], minlength=8 * M + 1)
    return counts


same_all = squared_distance_counts(0)
opposite_all = squared_distance_counts(1)
shells = np.arange(1, M + 1)
same = same_all[8 * shells]
opposite = opposite_all[8 * shells - 5]
# the numbering must include every site (the origin itself is excluded)
assert same.sum() == same_all.sum() - 1
assert opposite.sum() == opposite_all.sum()

missing_same = [int(m) for m in shells[same == 0]]
missing_opposite = [int(m) for m in shells[opposite == 0]]
predicted = sorted({4**k * (16 * l + 14) for k in range(6)
                    for l in range(M) if 4**k * (16 * l + 14) <= M})
assert missing_same == predicted
assert missing_same[:2] == [14, 30]
assert missing_opposite == []

# ---------- integer coefficients of psi^3 and its positive series ----------
psi_coeff = np.zeros(M, dtype=np.int64)
t = 0
while t * (t + 1) // 2 < M:
    psi_coeff[t * (t + 1) // 2] = 1
    t += 1
psi_cubed = np.convolve(np.convolve(psi_coeff, psi_coeff)[:M], psi_coeff)[:M]

positive_series = np.zeros(M, dtype=np.int64)
for n in range(M):
    for j in range(2 * n, -1, -1):
        power = 2 * n * n + 2 * n - j * (j + 1) // 2
        if power >= M:
            break
        positive_series[power] += 1
        positive_series[power + 2 * n + 1::2 * n + 1] += 2
assert np.array_equal(psi_cubed, positive_series)
assert np.array_equal(opposite, 4 * psi_cubed)

# ---------- analytic steps behind the series, at one numerical q ----------
q = 0.3
orders = np.arange(-25, 26)


def theta_P(w):
    w = np.asarray(w, dtype=complex)
    return sum((-1.0) ** abs(int(n)) * q ** float(n * n) * w ** int(n)
               for n in orders)


def theta_T(w):
    w = np.asarray(w, dtype=complex)
    return sum(q ** float(2 * n * n) * w ** int(n) for n in orders)


def pochhammer(x, base):
    return np.prod([1 - x * base**i for i in range(80)])


psi = sum(q ** (t * (t + 1) / 2) for t in range(40))
w_test = 0.8 * np.exp(0.7j)
triple = (pochhammer(q * q, q * q) * pochhammer(q * w_test, q * q)
          * pochhammer(q / w_test, q * q))
triple_error = abs(theta_P(w_test) - triple)
assert triple_error < 1e-12
assert abs(psi - pochhammer(q * q, q * q) / pochhammer(q, q * q)) < 1e-12

radius = 0.7
points = radius * np.exp(2j * np.pi * np.arange(256) / 256)
H = theta_P(points) / theta_P(q * points)
G = theta_P(q * points) * theta_T(points) / theta_P(points)


def c_formula(n):
    if n < 0:
        return -c_formula(-n - 1)
    return sum(q ** (2 * n * n + 2 * n - j * (j + 1) / 2)
               for j in range(2 * n + 1))


laurent_error = 0.0
for n in range(-5, 6):
    h_contour = np.mean(H * points ** (-n)) * psi**2
    c_contour = np.mean(G * points ** (-n)) * psi
    laurent_error = max(laurent_error,
                        abs(h_contour + 1 / (1 - q ** (2 * n - 1))),
                        abs(c_contour - c_formula(n)))
assert laurent_error < 1e-10


def residue(function, centre, r):
    step = r * np.exp(2j * np.pi * np.arange(128) / 128)
    return np.mean(function(centre + step) * step)


def ratio_H(w):
    return theta_P(w) / theta_P(q * w)


def ratio_G(w):
    return theta_P(q * w) * theta_T(w) / theta_P(w)


assert abs(residue(ratio_H, 1.0, 0.2) * psi**2 - 1) < 1e-9
assert abs(residue(ratio_G, 1 / q, 0.5) * q * psi + 1) < 1e-9
assert abs(residue(ratio_G, q**-3, 3.0) * q**3 * psi + 1) < 1e-9

# ---------- pair lines with rough typical 3C-SiC parameters ----------
a_nm, gap_eV, donor_eV, acceptor_eV = 0.436, 2.40, 0.05, 0.25
eps_static, eps_fast = 9.8, 6.5
mass_long, mass_trans = 0.68, 0.25
temperature, density_cm3, relaxation_nm = 10.0, 1e16, 0.005
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
hc = const.h * const.c / const.e * 1e9                      # eV nm
k_eV = const.k / const.e


def distance(m, kind):
    return a_nm * math.sqrt((m if kind == "same" else m - 0.625) / 2)


def photon(m, kind, eps=eps_static):
    return (gap_eV - donor_eV - acceptor_eV
            + coulomb / (eps * distance(m, kind)))


def gap_and_ratio(m):
    wide = photon(m - 1, "same") - photon(m + 1, "same")
    below = photon(m - 2, "same") - photon(m - 1, "same")
    above = photon(m + 1, "same") - photon(m + 2, "same")
    return wide, 2 * wide / (below + above)


gap14, ratio14 = gap_and_ratio(14)
gap30, ratio30 = gap_and_ratio(30)
assert 1.8 < ratio14 < 2.2 and 1.8 < ratio30 < 2.2

# ---------- rough estimates for neglected effects ----------
radius_D = coulomb / (2 * eps_static * donor_eV)
radius_A = coulomb / (2 * eps_static * acceptor_eV)
k_grid = np.linspace(0, 400, 400001)


def neutral_shift(R, rD):
    """First-order energy of two overlapping neutral hydrogenic centres.

    Mutual polarization is left out. At the distances used here it outweighs
    this term and makes the net shift negative.
    """
    fD = (1 + (k_grid * rD / 2) ** 2) ** -2
    fA = (1 + (k_grid * radius_A / 2) ** 2) ** -2
    kernel = np.sinc(k_grid * R / np.pi) * (fD + fA - fD * fA)
    return coulomb / eps_static * (2 / np.pi * simpson(kernel, x=k_grid) - 1 / R)


def neutral_shift_real_space(R, rD):
    """Same energy from the acceptor potential acting on donor charges."""
    u, weight = np.polynomial.legendre.leggauss(240)
    r, wr = 2 * (u + 1), 2 * weight

    def potential(s):
        return -np.exp(-2 * s / radius_A) * (1 / s + 1 / radius_A)

    s = np.sqrt(r[:, None]**2 + R * R - 2 * R * r[:, None] * u[None, :])
    cloud = np.exp(-2 * s / rD) / (np.pi * rD**3)
    electron = 2 * np.pi * np.sum(wr * r * r * potential(r) * (cloud @ weight))
    return coulomb / eps_static * (potential(R) - electron)


R13, R14, R15 = [distance(m, "same") for m in (13, 14, 15)]
shift14 = neutral_shift(R14, radius_D)
assert math.isclose(shift14, neutral_shift_real_space(R14, radius_D),
                    rel_tol=2e-3)      # quadrature across the orbital cusp
shift_change = neutral_shift(R13, radius_D) - neutral_shift(R15, radius_D)
assert abs(shift_change) < gap14 / 2
axis_ratio = (mass_trans / mass_long) ** (1 / 3)
radius_wide = radius_D * axis_ratio ** (-1 / 3)
radius_short = radius_D * axis_ratio ** (2 / 3)
shift_wide = neutral_shift(R14, radius_wide)
shift_short = neutral_shift(R14, radius_short)
eps_shift = photon(13, "same", eps_fast) - photon(13, "same")
gap14_fast = photon(13, "same", eps_fast) - photon(15, "same", eps_fast)
relax_shift = coulomb / eps_static * (1 / (R13 - relaxation_nm) - 1 / R13)
neighbour = math.gamma(4 / 3) * (4 * np.pi * density_cm3 * 1e-21 / 3) ** (-1 / 3)
field = coulomb / (eps_static * neighbour**2)               # V/nm
field_shift = field * R14
tunnel = math.exp(-2 * (distance(31, "same") - R13) / radius_D)

# ---------- output ----------
print("largest shell number enumerated:", M)
print("missing same-sublattice m up to 126:",
      [m for m in missing_same if m <= 126])
print("number missing, same sublattice:", len(missing_same))
print("number missing, opposite sublattices:", len(missing_opposite))
print("smallest opposite-shell site count:", int(opposite.min()))
print("psi^3 coefficients, powers 0 to 9:", psi_cubed[:10].tolist())
print(f"contour test: q = {q}, psi = {psi:.8f}")
print(f"triple-product error: {triple_error:.1e}")
print(f"largest Laurent-coefficient error: {laurent_error:.1e}")
print(f"lattice constant: {a_nm} nm; band gap: {gap_eV:.2f} eV")
print(f"donor, acceptor binding: {donor_eV}, {acceptor_eV} eV")
print(f"static relative permittivity: {eps_static}")
for kind, counts in (("same", same), ("opposite", opposite)):
    for m in (12, 13, 14, 15, 16, 29, 30, 31):
        R = distance(m, kind)
        if counts[m - 1]:
            line = f"line {photon(m, kind):.4f} eV"
        else:
            line = "no line"
        print(f"{kind} m={m}: sites {counts[m-1]}, R {R:.4f} nm, {line}")
print(f"same m=13 wavelength: {hc / photon(13, 'same'):.2f} nm")
print(f"same m=15 wavelength: {hc / photon(15, 'same'):.2f} nm")
print(f"gap at m=14: {1e3*gap14:.2f} meV, {ratio14:.2f} x mean spacing")
print(f"gap at m=30: {1e3*gap30:.2f} meV, {ratio30:.2f} x mean spacing")
print(f"donor, acceptor radii: {radius_D:.3f}, {radius_A:.3f} nm")
print(f"first-order overlap term at m=14, no polarization: {1e3*shift14:.2f} meV")
print(f"change of this term alone from m=13 to 15: {1e3*shift_change:.2f} meV")
print(f"mass ratio inputs, long/transverse: {mass_long}, {mass_trans}")
print(f"anisotropic donor radii: {radius_short:.3f}, {radius_wide:.3f} nm")
print(f"first-order terms for isotropic orbitals of these radii: {1e3*shift_short:.2f}, {1e3*shift_wide:.2f} meV")
print(f"high-frequency relative permittivity: {eps_fast}")
print(f"m=13 shift if it screened alone: {1e3*eps_shift:.1f} meV")
print(f"m=14 gap in that limit: {1e3*gap14_fast:.2f} meV")
print(f"m=13 shift for {relaxation_nm} nm approach: {1e3*relax_shift:.2f} meV")
print(f"charged-centre density: {density_cm3:.1e} cm^-3")
print(f"mean nearest-neighbour distance: {neighbour:.1f} nm")
print(f"neighbour field: {10*field:.5f} MV/cm")
print(f"field shift at m=14: {1e3*field_shift:.2f} meV")
print(f"thermal energy at {temperature:.0f} K: {1e3*k_eV*temperature:.3f} meV")
print(f"thermal energy at 300 K: {1e3*k_eV*300:.2f} meV")
print(f"tunnelling-rate factor for a point-like acceptor, m=31 over m=13: {tunnel:.3f}")
print("success")
```

Output:

```
largest shell number enumerated: 1000
missing same-sublattice m up to 126: [14, 30, 46, 56, 62, 78, 94, 110, 120, 126]
number missing, same sublattice: 82
number missing, opposite sublattices: 0
smallest opposite-shell site count: 4
psi^3 coefficients, powers 0 to 9: [1, 3, 3, 4, 6, 3, 6, 9, 3, 7]
contour test: q = 0.3, psi = 1.32773492
triple-product error: 6.9e-16
largest Laurent-coefficient error: 1.1e-15
lattice constant: 0.436 nm; band gap: 2.40 eV
donor, acceptor binding: 0.05, 0.25 eV
static relative permittivity: 9.8
same m=12: sites 24, R 1.0680 nm, line 2.2376 eV
same m=13: sites 72, R 1.1116 nm, line 2.2322 eV
same m=14: sites 0, R 1.1535 nm, no line
same m=15: sites 48, R 1.1940 nm, line 2.2231 eV
same m=16: sites 12, R 1.2332 nm, line 2.2192 eV
same m=29: sites 24, R 1.6602 nm, line 2.1885 eV
same m=30: sites 0, R 1.6886 nm, no line
same m=31: sites 96, R 1.7165 nm, line 2.1856 eV
opposite m=12: sites 24, R 1.0398 nm, line 2.2413 eV
opposite m=13: sites 36, R 1.0845 nm, line 2.2355 eV
opposite m=14: sites 36, R 1.1275 nm, line 2.2303 eV
opposite m=15: sites 24, R 1.1689 nm, line 2.2257 eV
opposite m=16: sites 24, R 1.2089 nm, line 2.2215 eV
opposite m=29: sites 60, R 1.6423 nm, line 2.1895 eV
opposite m=30: sites 24, R 1.6709 nm, line 2.1879 eV
opposite m=31: sites 52, R 1.6991 nm, line 2.1865 eV
same m=13 wavelength: 555.44 nm
same m=15 wavelength: 557.72 nm
gap at m=14: 9.13 meV, 1.96 x mean spacing
gap at m=30: 2.90 meV, 1.99 x mean spacing
donor, acceptor radii: 1.469, 0.294 nm
first-order overlap term at m=14, no polarization: 1.38 meV
change of this term alone from m=13 to 15: 0.03 meV
mass ratio inputs, long/transverse: 0.68, 0.25
anisotropic donor radii: 1.176, 1.642 nm
first-order terms for isotropic orbitals of these radii: 1.93, 1.13 meV
high-frequency relative permittivity: 6.5
m=13 shift if it screened alone: 67.1 meV
m=14 gap in that limit: 13.76 meV
m=13 shift for 0.005 nm approach: 0.60 meV
charged-centre density: 1.0e+16 cm^-3
mean nearest-neighbour distance: 25.7 nm
neighbour field: 0.00222 MV/cm
field shift at m=14: 0.26 meV
thermal energy at 10 K: 0.862 meV
thermal energy at 300 K: 25.85 meV
tunnelling-rate factor for a point-like acceptor, m=31 over m=13: 0.439
success
```
